# The plus-one model: excess interstitials from implantation damage: verification in Python

```python
# Result under test: after implantation and annealing, per implanted ion,
#   n_I - n_V = f_s + S_V - S_I,
# so n_I is about 1 when vacancies vanish, dopants are substitutional and
# the surface takes equal numbers of both defects (the plus-one model).
# n_I, n_V: host interstitials and vacancies; f_s: substitutional fraction;
# S_I, S_V: defects lost at the surface. Depth in nm. Time is represented by
# s = D_I*t in nm^2; diffusion length means sqrt(s).
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad, solve_ivp
from scipy.special import erf, ndtr

# Rough typical inputs for Ga at about 100 keV in silicon
dose_cm2 = 3.0e12
ion_depth = 70.0
straggle = 25.0
pairs = 2000.0
capture_radius = 0.5
trial_offset = 0.05
equilibrium_cm3 = 1.0e13
layer_nm = 1000.0
dose = dose_cm2 * 1e-14  # nm^-2


# ---- Atom counting in a random lattice simulation ----
def anneal_lattice(kick_out, kick_in, seed):
    """Hop interstitial atoms to random sites; 0 vacant, 1 host, 2 dopant."""
    rng = np.random.default_rng(seed)
    n_sites, n_pairs, n_ions, n_hops = 20000, 2000, 50, 300000
    start = np.ones(n_sites, dtype=int)
    start[rng.choice(n_sites, n_pairs, replace=False)] = 0
    sites = start.tolist()
    movers = [1] * n_pairs + [2] * n_ions
    targets = rng.integers(0, n_sites, n_hops).tolist()
    picks = rng.random(n_hops).tolist()
    chances = rng.random(n_hops).tolist()
    records = []
    for hop in range(n_hops):
        m = int(picks[hop] * len(movers))
        site = targets[hop]
        atom, occupant = movers[m], sites[site]
        if occupant == 0:
            sites[site] = atom
            movers[m] = movers[-1]
            movers.pop()
        elif ((atom == 2 and occupant == 1 and chances[hop] < kick_out)
              or (atom == 1 and occupant == 2 and chances[hop] < kick_in)):
            sites[site], movers[m] = atom, occupant
        if hop + 1 in (20000, n_hops):
            records.append((movers.count(1), sites.count(0), sites.count(2)))
    return n_ions, records


lattice_runs = {
    "vacancy filling only": anneal_lattice(0.0, 0.0, 1),
    "with kick-out and kick-in": anneal_lattice(0.05, 1.0, 2),
}
for n_ions, records in lattice_runs.values():
    for host_i, vacant, substitutional in records:
        assert host_i - vacant == substitutional
    assert records[-1][1] == 0
    assert records[-1][2] > 0.8 * n_ions

# ---- Homogeneous recombination, concentrations in units of the excess ----
ratio = pairs / (pairs + 1.0)
left = 0.01
tau_left = np.log(ratio * (1.0 + left) / left)
taus = np.array([1e-3, 0.1, 1.0, tau_left])
kinetics = solve_ivp(lambda t, y: [-y[0] * y[1], -y[0] * y[1]],
                     (0.0, tau_left), [pairs + 1.0, pairs], t_eval=taus,
                     method="Radau", rtol=1e-9, atol=1e-11)
formula_i = 1.0 / (1.0 - ratio * np.exp(-taus))
assert np.allclose(kinetics.y[0], formula_i, rtol=1e-4)
assert abs(kinetics.y[1, -1] / left - 1.0) < 1e-3

# ---- Capture rate from a discretized steady radial diffusion problem ----
outer = 200.0 * capture_radius
nodes = np.geomspace(capture_radius, outer, 401)
conduct = 4 * np.pi * (0.5 * (nodes[1:] + nodes[:-1]))**2 / np.diff(nodes)
matrix = (np.diag(conduct[:-1] + conduct[1:])
          - np.diag(conduct[1:-1], 1) - np.diag(conduct[1:-1], -1))
source = np.zeros(len(nodes) - 2)
source[-1] = conduct[-1]
capture_flux = conduct[0] * np.linalg.solve(matrix, source)[0]
capture_formula = 4 * np.pi * capture_radius
finite_size = 1.0 - capture_radius / outer
assert abs(capture_flux * finite_size / capture_formula - 1.0) < 1e-3

# ---- Depth-resolved diffusion, recombination and surface loss ----
stretch = 6.0
edges = 2000.0 * np.sinh(stretch * np.linspace(0, 1, 261)) / np.sinh(stretch)
centres = 0.5 * (edges[1:] + edges[:-1])
widths = np.diff(edges)
gaps = np.diff(centres)
lengths = np.array([10.0, 30.0, 100.0, 300.0])
cut = ndtr(-ion_depth / straggle)


def cumulative(x):
    """Fraction of ions shallower than x, Gaussian cut at the surface."""
    x = np.maximum(x, 0.0)
    return (ndtr((x - ion_depth) / straggle) - cut) / (1.0 - cut)


def density(x):
    gauss = np.exp(-0.5 * ((x - ion_depth) / straggle)**2)
    return gauss / (np.sqrt(2 * np.pi) * straggle * (1.0 - cut))


def anneal_profile(offset, mobility_ratio, absorbing):
    """Counts per ion; mobility_ratio = D_V/D_I. Rows follow lengths."""
    start = np.zeros(2 * len(centres) + 2)  # first two entries: surface loss
    ions = np.diff(cumulative(edges)) / widths
    start[2::2] = pairs * np.diff(cumulative(edges - offset)) / widths + ions
    start[3::2] = pairs * ions
    rate = 4 * np.pi * capture_radius * (1.0 + mobility_ratio) * dose

    def change(s, y):
        out = np.empty_like(y)
        recombined = rate * y[2::2] * y[3::2]
        for k, diffusivity in ((2, 1.0), (3, mobility_ratio)):
            c = y[k::2]
            flux = np.zeros(len(c) + 1)
            flux[1:-1] = -diffusivity * np.diff(c) / gaps
            if absorbing:
                flux[0] = -diffusivity * c[0] / centres[0]
            out[k::2] = -np.diff(flux) / widths - recombined
            out[k - 2] = -flux[0]
        return out

    run = solve_ivp(change, (0.0, lengths[-1]**2), start, method="LSODA",
                    t_eval=lengths**2, lband=2, uband=2,
                    rtol=1e-8, atol=1e-11)
    assert run.success
    inter, vac = run.y[2::2], run.y[3::2]
    return {"I": widths @ inter, "V": widths @ vac,
            "SI": run.y[0], "SV": run.y[1],
            "moment": (centres * widths) @ (inter - vac)}


def net_formula(offset, length):
    """Net count for equal mobilities and an absorbing surface."""
    def integrand(x):
        near = erf(x / (2 * length))
        far = erf((x + offset) / (2 * length))
        return density(x) * (near + pairs * (far - near))
    return quad(integrand, 0.0, ion_depth + 10 * straggle,
                epsabs=1e-12, epsrel=1e-9, limit=200)[0]


mean_depth = quad(lambda x: x * density(x), 0, ion_depth + 10 * straggle)[0]
closed = anneal_profile(trial_offset, 1.0, False)
base = anneal_profile(0.0, 1.0, True)
shifted = anneal_profile(trial_offset, 1.0, True)
slow_v = anneal_profile(0.0, 0.3, True)
fast_v = anneal_profile(0.0, 3.0, True)

# Without surface loss the separated defects still end at one excess I
assert abs(closed["I"][-1] - 1.0) < 0.02 and closed["V"][-1] < 0.02
for run, offset in ((base, 0.0), (shifted, trial_offset),
                    (slow_v, 0.0), (fast_v, 0.0)):
    balance = run["I"] - run["V"] - run["SV"] + run["SI"]
    assert np.allclose(balance, 1.0, atol=2e-3)
    assert np.allclose(run["moment"], mean_depth + pairs * offset, rtol=0.01)
for run, offset in ((base, 0.0), (shifted, trial_offset)):
    expected = np.array([net_formula(offset, x) for x in lengths])
    assert np.allclose(run["I"] - run["V"], expected, rtol=0.01)
    assert run["V"][-1] < 0.02 * run["I"][-1]
base_net = base["I"] - base["V"]
for run in (slow_v, fast_v):
    # Finite diffusion length leaves higher-moment corrections
    assert abs((run["I"][-1] - run["V"][-1]) / base_net[-1] - 1.0) < 0.10

late_factor = 1.0 + pairs * trial_offset / mean_depth
far_length = 1e5
far_ratio = (net_formula(trial_offset, far_length)
             / net_formula(0.0, far_length))
assert abs(far_ratio / late_factor - 1.0) < 1e-4
late_count = mean_depth / (np.sqrt(np.pi) * far_length)
assert abs(net_formula(0.0, far_length) / late_count - 1.0) < 1e-4

# ---- Worked example ----
silicon_a = physical_constants["lattice parameter of silicon"][0] * 1e9
silicon_density = 8.0 / silicon_a**3
peak_excess = dose * density(ion_depth)
peak_pairs = pairs * peak_excess
recomb_length = np.sqrt(tau_left / (2 * capture_formula * peak_excess))
overlap = 4 * np.pi / 3 * capture_radius**3 * peak_pairs
thermal_ratio = equilibrium_cm3 * layer_nm * 1e-7 / dose_cm2

print("LATTICE COUNT (50 ions, 2000 pairs in all)")
for name, (n_ions, records) in lattice_runs.items():
    i, v, sub = records[-1]
    print(f"{name}: host I {i}, V {v}, substitutional {sub}")
print("INPUTS, rough values for Ga in silicon")
print(f"dose: {dose_cm2:.1e} cm^-2")
print(f"projected depth, straggle: {ion_depth:.0f}, {straggle:.0f} nm")
print(f"Frenkel pairs per ion: {pairs:.0f}")
print(f"capture radius: {capture_radius:.2f} nm")
print("PLUS-ONE RESULT")
print(f"initial pair dose: {pairs * dose_cm2:.2e} cm^-2")
print(f"excess interstitial dose for f_s = 1: {dose_cm2:.2e} cm^-2")
print(f"peak excess concentration: {peak_excess * 1e21:.3e} cm^-3")
print(f"k*excess*t when V is 1% of excess: {tau_left:.3f}")
print(f"pairs recombined by then: {100 * (1 - left / pairs):.4f} %")
print(f"diffusion length by then, D_V=D_I: {recomb_length:.1f} nm")
print(f"capture rate / (4 pi a D), radial solve, corrected for size: "
      f"{capture_flux * finite_size / capture_formula:.5f}")
print("DEPTH-RESOLVED RUNS, counts per ion")
print(f"reflecting surface, offset {trial_offset} nm, length 300 nm: "
      f"I {closed['I'][-1]:.4f}, V {closed['V'][-1]:.1e}")
print("absorbing surface, no offset, D_V=D_I:")
for j, length in enumerate(lengths):
    print(f" length {length:.0f} nm: I {base['I'][j]:.4f}, "
          f"V {base['V'][j]:.2e}, S_I {base['SI'][j]:.3f}, "
          f"S_V {base['SV'][j]:.3f}")
print("absorbing surface, other cases (net = I-V):")
for name, run in (("offset 0.05 nm, D_V/D_I=1", shifted),
                  ("no offset, D_V/D_I=0.3", slow_v),
                  ("no offset, D_V/D_I=3", fast_v)):
    for j in (1, 2, 3):
        print(f" {name}, length {lengths[j]:.0f} nm: "
              f"net {run['I'][j] - run['V'][j]:.4f}, V {run['V'][j]:.2e}")
print("SIZE OF NEGLECTED EFFECTS")
print(f"pair imbalance that changes n_I by one: {100 / pairs:.3f} %")
print(f"mean ion depth: {mean_depth:.2f} nm")
print(f"late plus factor for trial offset: {late_factor:.3f}")
print(f"net ratio offset/no offset at 300 nm: "
      f"{(shifted['I'][-1] - shifted['V'][-1]) / base_net[-1]:.3f}")
print(f"offset that doubles the plus factor: {mean_depth / pairs:.4f} nm")
print(f"silicon atom density: {silicon_density * 1e21:.3e} cm^-3")
print(f"peak initial pair concentration: {peak_pairs * 1e21:.3e} cm^-3")
print(f"peak displaced fraction: {100 * peak_pairs / silicon_density:.2f} %")
print(f"initial peak sum of capture-sphere volumes per unit volume: {overlap:.2f}")
print(f"assumed equilibrium I, generous: {equilibrium_cm3:.1e} cm^-3")
print(f"equilibrium I in {layer_nm:.0f} nm / dose: {thermal_ratio:.1e}")
print("all good")
```

It prints:

```
LATTICE COUNT (50 ions, 2000 pairs in all)
vacancy filling only: host I 47, V 0, substitutional 47
with kick-out and kick-in: host I 49, V 0, substitutional 49
INPUTS, rough values for Ga in silicon
dose: 3.0e+12 cm^-2
projected depth, straggle: 70, 25 nm
Frenkel pairs per ion: 2000
capture radius: 0.50 nm
PLUS-ONE RESULT
initial pair dose: 6.00e+15 cm^-2
excess interstitial dose for f_s = 1: 3.00e+12 cm^-2
peak excess concentration: 4.800e+17 cm^-3
k*excess*t when V is 1% of excess: 4.615
pairs recombined by then: 99.9995 %
diffusion length by then, D_V=D_I: 27.7 nm
capture rate / (4 pi a D), radial solve, corrected for size: 1.00004
DEPTH-RESOLVED RUNS, counts per ion
reflecting surface, offset 0.05 nm, length 300 nm: I 1.0000, V 1.3e-05
absorbing surface, no offset, D_V=D_I:
 length 10 nm: I 4.7240, V 3.74e+00, S_I 2.655, S_V 2.644
 length 30 nm: I 1.0958, V 2.48e-01, S_I 3.019, S_V 2.866
 length 100 nm: I 0.3818, V 6.67e-03, S_I 3.500, S_V 2.875
 length 300 nm: I 0.1313, V 1.30e-04, S_I 3.744, S_V 2.875
absorbing surface, other cases (net = I-V):
 offset 0.05 nm, D_V/D_I=1, length 30 nm: net 1.4336, V 2.50e-01
 offset 0.05 nm, D_V/D_I=1, length 100 nm: net 0.8683, V 1.45e-03
 offset 0.05 nm, D_V/D_I=1, length 300 nm: net 0.3164, V 1.42e-05
 no offset, D_V/D_I=0.3, length 30 nm: net 0.3226, V 7.14e-01
 no offset, D_V/D_I=0.3, length 100 nm: net 0.2998, V 1.70e-02
 no offset, D_V/D_I=0.3, length 300 nm: net 0.1279, V 2.19e-05
 no offset, D_V/D_I=3, length 30 nm: net 1.1824, V 1.83e-01
 no offset, D_V/D_I=3, length 100 nm: net 0.4370, V 2.07e-02
 no offset, D_V/D_I=3, length 300 nm: net 0.1375, V 1.76e-03
SIZE OF NEGLECTED EFFECTS
pair imbalance that changes n_I by one: 0.050 %
mean ion depth: 70.20 nm
late plus factor for trial offset: 2.425
net ratio offset/no offset at 300 nm: 2.412
offset that doubles the plus factor: 0.0351 nm
silicon atom density: 4.994e+22 cm^-3
peak initial pair concentration: 9.599e+20 cm^-3
peak displaced fraction: 1.92 %
initial peak sum of capture-sphere volumes per unit volume: 0.50
assumed equilibrium I, generous: 1.0e+13 cm^-3
equilibrium I in 1000 nm / dose: 3.3e-04
all good
```
